SOLUTION KEY: THE SECOND VIRIAL COEFFICIENT OF A ZERO-RANGE FERMI GAS

Conventions. Two fermion species, 1 and 2, with masses m₁ and m₂ and one spin state each, are in equilibrium in a volume V → ∞. Write β = 1/(k_B T), M = m₁ + m₂ and μ = m₁m₂/M. For any mass m the thermal wavelength is λ_m = h/√(2πm k_B T); λ₁, λ₂, λ_M and λ_μ belong to m₁, m₂, M and μ. The fugacities are z₁ and z₂. Unlike atoms interact in the s-wave through a zero-range force of scattering length a, with phase shift δ₀(k) = −arctan(ka). All other partial waves are free. Like atoms do not interact, because antisymmetry excludes their s-wave. Pressures are taken through second order in fugacity or density.


PROBLEM 1. From the pair trace to the pressure

Let Δq = Tr[exp(−βH) − exp(−βH₀)] be the interaction part of the partition function of the relative motion of one unlike pair. Express the pressure through Δq and the densities n₁ and n₂.

Solution.
The grand partition function is Ξ = Σ z₁^i z₂^j Q_ij, with Q₁₀ = V/λ₁³ and Q₀₁ = V/λ₂³. The z₁z₂ term of ln Ξ has the coefficient Q₁₁ − Q₁₀Q₀₁. The centre of mass moves freely and contributes the factor V/λ_M³, so

Q₁₁ − Q₁₀Q₀₁ = (V/λ_M³) Δq.

For two like fermions Q₂₀ = ½[Q₁₀² − Tr exp(−2βh₁)], where h₁ is the one-atom Hamiltonian. Doubling β divides the one-atom trace by 2^(3/2). Hence

Q₂₀ − ½Q₁₀² = −V/(2^(5/2) λ₁³),

and likewise for species 2.

Set ζ₁ = z₁/λ₁³ and ζ₂ = z₂/λ₂³. Since m₁m₂ = Mμ, λ₁³λ₂³ = λ_M³λ_μ³. With P = k_B T ln Ξ/V,

P/(k_B T) = ζ₁ + ζ₂ + λ_μ³Δq ζ₁ζ₂ − (λ₁³ζ₁² + λ₂³ζ₂²)/2^(5/2).

The densities are n_i = ζ_i ∂(P/k_B T)/∂ζ_i. Eliminating ζ₁ and ζ₂ to second order gives

P/(k_B T) = n₁ + n₂ − λ_μ³Δq n₁n₂ + (λ₁³n₁² + λ₂³n₂²)/2^(5/2).

Here n₁ and n₂ count every atom, free or bound in a pair.


PROBLEM 2. Counting the pair states

Enclose the relative motion in a sphere of radius R with a hard wall. Express Δq through δ₀ and the bound state, for finite a ≠ 0.

Solution.
Write the s-wave function as u(r)/r. The zero-range force imposes u′(0)/u(0) = −1/a.

Bound state: u = exp(−κr) requires κ = 1/a. It exists for a > 0 and not for a < 0. Its energy is −E_B, with E_B = ħ²/(2μa²).

Positive energies: u = sin(kr + δ₀) must vanish at R, so

k_n R − arctan(k_n a) = nπ, n = 1, 2, 3, …

For R > a the left side rises monotonically from zero, so each n has one root. The free levels are nπ/R. Each level is therefore displaced by −δ₀(k_n)/R.

Let f(k) = exp(−c²k²) with c² = βħ²/(2μ). As R → ∞ the level spacing tends to π/R, and the sum of the changes in f becomes

−(1/π) ∫₀^∞ f′(k) δ₀(k) dk = (1/π) ∫₀^∞ f(k) δ₀′(k) dk.

The boundary terms vanish because δ₀(0) = 0 and f(∞) = 0. Adding the bound state,

Δq = θ(a) exp(βE_B) + (1/π) ∫₀^∞ δ₀′(k) exp(−c²k²) dk,

where θ(a) is 1 for a > 0 and 0 for a < 0. This is the Beth–Uhlenbeck formula for the present force.


PROBLEM 3. The continuum integral

For s > 0 evaluate J(s) = ∫₀^∞ exp(−s²x²)/(1 + x²) dx.

Solution.
Define G(s) = exp(−s²) J(s) = ∫₀^∞ exp[−s²(1 + x²)]/(1 + x²) dx. Differentiation removes the denominator:

G′(s) = −2s exp(−s²) ∫₀^∞ exp(−s²x²) dx = −√π exp(−s²).

Since G(∞) = 0,

G(s) = √π ∫_s^∞ exp(−t²) dt = (π/2) erfc(s),

and therefore J(s) = (π/2) exp(s²) erfc(s).


PROBLEM 4. One formula for both signs of a

Find Δq in closed form. Then specialise to m₁ = m₂ = m and z₁ = z₂ = z, and find the interaction part Δb₂ of b₂ in P = (2k_B T/λ³) Σ b_l z^l, where λ = λ_m.

Solution.
Let y = c/a. Since c² = βħ²/(2μ) = λ_μ²/(4π),

y = λ_μ/(2√π a), and βE_B = y² when a > 0.

The phase-shift derivative is δ₀′(k) = −a/(1 + a²k²). Substitute x = |a|k.

Case a < 0: the integral is positive and there is no bound state, so
Δq = J(|y|)/π = ½ exp(y²) erfc(|y|) = ½ exp(y²)(1 + erf y).

Case a > 0: the integral is negative and the bound state adds exp(y²), so
Δq = exp(y²) − ½ exp(y²) erfc(y) = ½ exp(y²)(1 + erf y).

Both cases give the same function:

Δq = F(y) = ½ exp(y²)(1 + erf y).

For equal masses M = 2m, so 1/λ_M³ = 2^(3/2)/λ³. The interaction term of P/(k_B T) is 2^(3/2)F z²/λ³ = (2/λ³)(√2 F)z². With μ = m/2, λ_μ = √2 λ. Thus

Δb₂ = (1/√2) exp(y²)(1 + erf y), y = λ/(√(2π) a).


PROBLEM 5. Limits and monotonicity

Show that F rises monotonically with y. Find the limits of Δb₂ for a → 0⁻, 1/a → 0 and a → 0⁺ at fixed temperature.

Solution.
Completing the square gives

F(y) = (1/√π) ∫₀^∞ exp(−t² + 2ty) dt.

The integrand rises with y at every t > 0, so F rises monotonically.

(i) a → 0⁻, y → −∞. With t = v/(2|y|),
F = [1/(2√π|y|)] ∫₀^∞ exp[−v − v²/(4y²)] dv → 1/(2√π|y|).
For equal masses this gives Δb₂ → −a/λ.

(ii) 1/a → 0, y → 0. From either sign of a, F → ½ and Δb₂ → 1/√2. The like-atom terms of Problem 1 contribute −2^(−5/2) to b₂, so the total is
b₂ = 1/√2 − 1/(4√2) = 3√2/8.

(iii) a → 0⁺, y → +∞. Here 1 + erf y → 2, so F/exp(y²) → 1. The ratio of Δb₂ to √2 exp(βE_B) tends to 1: the dimer term dominates.


PROBLEM 6. Pressure of a ⁶Li–⁴⁰K mixture

Species 1 is ⁶Li with m₁ = 6.015 amu, and species 2 is ⁴⁰K with m₂ = 39.964 amu. The temperature is 2 × 10⁻⁶ K, and each species has density n = 10¹¹ cm⁻³. The broad-resonance model is the zero-range force above. Its scattering length takes the assumed values −200 nm and +200 nm, as well as the limits a → 0⁻ and 1/a → 0. Find the relative pressure change S = P/(2n k_B T) − 1.

Solution.
The reduced mass is μ = 5.228 amu. The wavelengths are

λ₁ = 503 nm, λ₂ = 195 nm, λ_μ = 540 nm.

To leading order the fugacities are nλ₁³ = 0.0128 and nλ₂³ = 7.45 × 10⁻⁴.

For equal densities Problem 1 gives

S = (n/2)[(λ₁³ + λ₂³)/2^(5/2) − λ_μ³F(y)], y = λ_μ/(2√π a).

Results of the model:

a → 0⁻: y → −∞, F → 0, S = 0.119 %
a = −200 nm: y = −0.762, F = 0.251, S = −0.0785 %
1/a → 0: y = 0, F = 1/2, S = −0.274 %
a = +200 nm: y = 0.762, F = 1.53, S = −1.09 %

Without the interaction, Fermi statistics raises the pressure. In the other three cases the interaction term outweighs it and the pressure lies below 2n k_B T.


PROBLEM 7. Where interaction and statistics cancel

For the mixture of Problem 6, find the scattering length a* at which S vanishes. Show that it is unique and negative, and find its dependence on temperature.

Solution.
Set S = 0 and use μ/m₁ = m₂/M and μ/m₂ = m₁/M:

F(y*) = [(m₂/M)^(3/2) + (m₁/M)^(3/2)]/2^(5/2).

F rises monotonically from 0 to ∞, so there is one root. The two mass fractions are below 1 and add to 1, so the bracket is below 1. The right side is then below 2^(−5/2), which is less than F(0) = ½. Hence y* < 0 and a* < 0.

For the given masses the right side is 0.152, and the numerical root is y* = −1.62. Therefore

a* = λ_μ/(2√π y*) = −94.1 nm.

The root y* depends on the masses alone, while λ_μ ∝ T^(−1/2). At equal densities a* is thus independent of n and scales as T^(−1/2).

For a* < a < 0 the second-order pressure lies above 2n k_B T. For a < a*, for 1/a → 0 and for a > 0 it lies below. The value a = −200 nm satisfies a < a*, in agreement with the negative S found in Problem 6.